# Methyl Release in Alumina Deposition from the Half-Cycle Mass Ratio: test program

```python
"""
Result under test: in steady trimethylaluminium (TMA) - water deposition of pure Al2O3,
if water enters and leaves the film only in the water half-cycle,
    x = (M_TMA - f * M_oxide) / M_methane
x : mean number of methyl ligands released as methane in the TMA half-cycle, per Al
f : mass gain of the TMA half-cycle / net mass gain of the full cycle
M : molar masses in g/mol; M_oxide belongs to the formula unit AlO1.5
The formula is compared with an event-by-event atom inventory of a growing film.
"""
import numpy as np
from scipy.constants import N_A

ATOMIC_MASS = {"H": 1.008, "C": 12.011, "O": 15.999, "Al": 26.9815}  # g/mol
TMA = {"Al": 1, "C": 3, "H": 9}
WATER = {"H": 2, "O": 1}
METHANE = {"C": 1, "H": 4}


def mass(atoms):
    return sum(ATOMIC_MASS[el] * n for el, n in atoms.items())


M_TMA, M_WATER, M_METHANE = mass(TMA), mass(WATER), mass(METHANE)
M_OXIDE = mass({"Al": 1, "O": 1.5})


def released_methyls(f, h=0.0, c=0.0):
    """h, c: extra hydroxyls and methyls retained in the film per Al."""
    net = M_OXIDE + h / 2 * M_WATER + c * (M_METHANE - M_WATER / 2)
    return (M_TMA - f * net) / M_METHANE


def run_cycle(releases, extra_oh=0, kept_methyl=0, loose_water=0):
    """One cycle by single events; releases[i] = methane made by TMA molecule i.
    Returns mass fraction f, counted methane per Al, atoms gained per Al."""
    n = len(releases)
    film = {"Al": 4 * n, "O": 12 * n, "H": 4 * n, "C": 0}
    hydroxyl, methyl, methane = 4 * n, 0, 0
    target = hydroxyl + extra_oh

    def change(molecule, sign):
        for el, count in molecule.items():
            film[el] += sign * count

    for _ in range(loose_water):
        change(WATER, +1)
    start = dict(film)
    for _ in range(loose_water):      # leaves unreacted during the metal step
        change(WATER, -1)
    for k in releases:
        change(TMA, +1)
        methyl += 3
        for _ in range(k):
            change(METHANE, -1)
            hydroxyl -= 1
            methyl -= 1
            methane += 1
    middle = dict(film)
    while methyl > kept_methyl:       # ligand exchange with water
        change(WATER, +1)
        change(METHANE, -1)
        methyl -= 1
        hydroxyl += 1
    while hydroxyl > target:          # condensation of hydroxyl pairs
        change(WATER, -1)
        hydroxyl -= 2
    while hydroxyl < target:          # dissociation of water on oxide bridges
        change(WATER, +1)
        hydroxyl += 2
    assert hydroxyl == target
    for _ in range(loose_water):
        change(WATER, +1)
    f = (mass(middle) - mass(start)) / (mass(film) - mass(start))
    gained = {el: (film[el] - start[el]) / n for el in film}
    return f, methane / n, gained


def share(total, n):
    """Spread a total methane count as evenly as possible over n molecules."""
    return [total // n + (1 if i < total % n else 0) for i in range(n)]


# Main result: search the simulated surface for the release that gives f
f_given = 0.94
x = released_methyls(f_given)
n_search = 4000
low, high = 0, 3 * n_search
while high - low > 1:
    mid = (low + high) // 2
    if run_cycle(share(mid, n_search))[0] > f_given:
        low = mid
    else:
        high = mid
x_search = (low + high) / 2 / n_search
assert abs(x_search - x) < 1.0 / n_search   # resolution: one methane molecule

# Film composition and net gain do not depend on the release
for total in (2000, 3000, 5000):
    f_sim, x_sim, gained = run_cycle(share(total, 2000))
    assert abs(gained["O"] - 1.5) < 1e-12
    assert gained["H"] == 0 and gained["C"] == 0
    assert abs(released_methyls(f_sim) - x_sim) < 1e-8

# Only the average is fixed: two different distributions, same mass fraction
f_one_two = run_cycle([1, 2] * 1000)[0]
f_zero_three = run_cycle([0, 3] * 1000)[0]
assert abs(f_one_two - f_zero_three) < 1e-10

# Retained hydrogen and carbon, from rough atomic fractions in the film
H_fraction, C_fraction = 0.05, 0.005
h = 2.5 * H_fraction / (1 - 1.5 * H_fraction)
c = 2.5 * C_fraction / (1 - 3.5 * C_fraction)
n_big = 20000
h_count, c_count = 2 * round(h * n_big / 2), 2 * round(c * n_big / 2)
even = share(3 * n_big // 2, n_big)
f_h, x_h, gain_h = run_cycle(even, extra_oh=h_count)
f_c, x_c, gain_c = run_cycle(even, kept_methyl=c_count)
assert abs(gain_h["H"] / sum(gain_h.values()) - H_fraction) < 1e-4
assert abs(gain_c["C"] / sum(gain_c.values()) - C_fraction) < 1e-4
assert abs(released_methyls(f_h, h=h_count / n_big) - x_h) < 1e-8
assert abs(released_methyls(f_c, c=c_count / n_big) - x_c) < 1e-8
shift_h = released_methyls(f_given, h=h) - x
shift_c = released_methyls(f_given, c=c) - x

# Loosely held water that leaves as water during the metal step
p = 0.05
f_p, x_p, _ = run_cycle(even, loose_water=round(p * n_big))
overstated = p * M_WATER / M_METHANE
assert abs(released_methyls(f_p) - x_p - overstated) < 1e-8

# Worked example: quartz crystal microbalance, rough typical values
temperature = 450.0                     # K
growth_nm, density = 0.11, 3.0          # nm per cycle, g/cm3
net_ng = growth_nm * 1e-7 * density * 1e9
metal_ng = f_given * net_ng
water_ng = net_ng - metal_ng
Al_nm2 = net_ng * 1e-9 / M_OXIDE * N_A / 1e14
methyl_left = (3 - x) * Al_nm2
methyl_radius = 0.20                    # nm
methyl_limit = 1 / (2 * np.sqrt(3) * methyl_radius**2)
assert methyl_left < methyl_limit
# water-step mass rebuilt from molecules per area
water_check = Al_nm2 * 1e14 / N_A * 1e9 * (1.5 * M_WATER - (3 - x) * M_METHANE)
assert abs(water_check - water_ng) < 1e-8

# Random error of the three plateau readings
slope = -M_OXIDE / M_METHANE
noise_ng = 0.3
sigma_x = abs(slope) * noise_ng / net_ng * np.sqrt(1 + f_given**2 + (1 - f_given)**2)
rng = np.random.default_rng(1)
plateau = np.array([0, metal_ng, net_ng]) + noise_ng * rng.normal(size=(200000, 3))
f_noisy = (plateau[:, 1] - plateau[:, 0]) / (plateau[:, 2] - plateau[:, 0])
sigma_sampled = np.std(released_methyls(f_noisy))
assert abs(sigma_sampled / sigma_x - 1) < 0.02   # sampling error and curvature

# Apparent mass from a temperature offset of the crystal
rho_q, mu_q, f0 = 2650.0, 2.947e10, 6.0e6        # kg/m3, Pa, Hz
ng_per_Hz = np.sqrt(rho_q * mu_q) / (2 * f0**2) * 1e8
speed = np.sqrt(mu_q / rho_q)
thickness = speed / (2 * f0)
layer = 1e-10                                    # m of added quartz
drop = speed / (2 * thickness) - speed / (2 * (thickness + layer))
assert abs(rho_q * layer * 1e8 / drop / ng_per_Hz - 1) < 1e-4
Hz_per_K, offset_K = 10.0, 0.01
false_ng = ng_per_Hz * Hz_per_K * offset_K
shift_T = released_methyls((metal_ng - false_ng) / net_ng) - x

print(f"Molar mass TMA: {M_TMA:.3f} g/mol")
print(f"Molar mass methane: {M_METHANE:.3f} g/mol")
print(f"Molar mass water: {M_WATER:.3f} g/mol")
print(f"Molar mass AlO1.5: {M_OXIDE:.3f} g/mol")
print(f"Given mass fraction f: {f_given:.2f}")
print(f"Metal-step gain per mol Al: {f_given * M_OXIDE:.3f} g/mol")
print(f"Water-step gain per mol Al: {(1 - f_given) * M_OXIDE:.3f} g/mol")
print(f"Methyls released in metal step, formula: {x:.4f} per Al")
print(f"Methyls released, event simulation: {x_search:.4f} per Al")
print(f"Methyls released in water step: {3 - x:.4f} per Al")
print(f"Share of ligands released in metal step: {100 * x / 3:.1f} percent")
print(f"Slope dx/df: {slope:.3f}")
for trial in (1.0, 1.5, 2.0):
    print(f"f for x = {trial:.1f}: {(M_TMA - trial * M_METHANE) / M_OXIDE:.4f}")
print(f"x at zero water-step gain: {(M_TMA - M_OXIDE) / M_METHANE:.3f}")
print(f"x for f = 0.945 and 0.935: {released_methyls(0.945):.3f}, "
      f"{released_methyls(0.935):.3f}")
print(f"Temperature (rough): {temperature:.0f} K")
print(f"Growth per cycle (rough): {growth_nm:.2f} nm")
print(f"Film density (rough): {density:.1f} g/cm3")
print(f"Net mass per cycle: {net_ng:.2f} ng/cm2")
print(f"Metal-step mass: {metal_ng:.2f} ng/cm2")
print(f"Water-step mass: {water_ng:.2f} ng/cm2")
print(f"Al deposited per cycle: {Al_nm2:.2f} per nm2")
print(f"Hydroxyls used, if all release is by hydroxyl: {x * Al_nm2:.2f} per nm2")
print(f"Methyls left after metal step: {methyl_left:.2f} per nm2")
print(f"Methyl radius (rough): {methyl_radius:.2f} nm")
print(f"Close-packed methyl layer: {methyl_limit:.2f} per nm2")
print(f"Reading noise (assumed): {noise_ng:.1f} ng/cm2")
print(f"Standard error of x, formula: {sigma_x:.3f}")
print(f"Standard error of x, sampled: {sigma_sampled:.3f}")
print(f"Retained H (assumed): {100 * H_fraction:.1f} at.%, h = {h:.4f} per Al")
print(f"Shift of x from retained H: {shift_h:+.3f}")
print(f"Retained C (assumed): {100 * C_fraction:.1f} at.%, c = {c:.4f} per Al")
print(f"Shift of x from retained C: {shift_c:+.4f}")
print(f"Loose water (assumed): {p:.2f} per Al")
print(f"Overstatement of x by loose water: {overstated:.3f}")
print(f"Crystal frequency: {f0 / 1e6:.1f} MHz")
print(f"Crystal mass sensitivity: {ng_per_Hz:.2f} ng/cm2 per Hz")
print(f"Thermal slope (assumed): {Hz_per_K:.0f} Hz/K, offset {offset_K:.2f} K")
print(f"Apparent mass from offset: {false_ng:.2f} ng/cm2")
print(f"Change of x if metal step reads low by this: {shift_T:+.3f}")
print("OK")
```

Printed output:

```
Molar mass TMA: 72.087 g/mol
Molar mass methane: 16.043 g/mol
Molar mass water: 18.015 g/mol
Molar mass AlO1.5: 50.980 g/mol
Given mass fraction f: 0.94
Metal-step gain per mol Al: 47.921 g/mol
Water-step gain per mol Al: 3.059 g/mol
Methyls released in metal step, formula: 1.5063 per Al
Methyls released, event simulation: 1.5064 per Al
Methyls released in water step: 1.4937 per Al
Share of ligands released in metal step: 50.2 percent
Slope dx/df: -3.178
f for x = 1.0: 1.0993
f for x = 1.5: 0.9420
f for x = 2.0: 0.7846
x at zero water-step gain: 1.316
x for f = 0.945 and 0.935: 1.490, 1.522
Temperature (rough): 450 K
Growth per cycle (rough): 0.11 nm
Film density (rough): 3.0 g/cm3
Net mass per cycle: 33.00 ng/cm2
Metal-step mass: 31.02 ng/cm2
Water-step mass: 1.98 ng/cm2
Al deposited per cycle: 3.90 per nm2
Hydroxyls used, if all release is by hydroxyl: 5.87 per nm2
Methyls left after metal step: 5.82 per nm2
Methyl radius (rough): 0.20 nm
Close-packed methyl layer: 7.22 per nm2
Reading noise (assumed): 0.3 ng/cm2
Standard error of x, formula: 0.040
Standard error of x, sampled: 0.040
Retained H (assumed): 5.0 at.%, h = 0.1351 per Al
Shift of x from retained H: -0.071
Retained C (assumed): 0.5 at.%, c = 0.0127 per Al
Shift of x from retained C: -0.0052
Loose water (assumed): 0.05 per Al
Overstatement of x by loose water: 0.056
Crystal frequency: 6.0 MHz
Crystal mass sensitivity: 12.27 ng/cm2 per Hz
Thermal slope (assumed): 10 Hz/K, offset 0.01 K
Apparent mass from offset: 1.23 ng/cm2
Change of x if metal step reads low by this: +0.118
OK
```
